# Porous anodic alumina: film thickness per thickness of aluminium consumed

## Problem

A flat aluminium sheet is anodised in an acid that partly dissolves the oxide. A porous alumina film grows on it. The following is known:

- the solid oxide occupies $R=1.65$ times the volume of the metal that supplied its aluminium;
- a fraction $\eta=0.70$ of the oxidised aluminium atoms is retained in the film, and the others are in the electrolyte;
- pores fill a fraction $P=0.10$ of the film volume.

(a) Find the ratio of the film thickness $L$, pores included, to the thickness $h$ of aluminium consumed.

(b) Does the outer surface of the film lie above or below the original metal surface? At what retention would the two be level, with $R$ and $P$ held fixed?

(c) A current density of 5.0 mA/cm² flows for 3600 s, and all of it oxidises aluminium. Find $h$ and $L$. The density of aluminium is 2.70 g/cm³ and its molar mass is 26.982 g/mol.

(d) The pores do not reach the metal: a pore-free barrier layer of thickness $b=45$ nm closes them. How does it change $L$?

(e) During growth the acid also slowly thins the pore walls. Show how this affects $\eta$, $P$ and $L/h$. Take a pore spacing of 100 nm and a wall recession rate of 0.05 nm/min.

(f) Estimate which uncertainties and neglected effects matter most for the ratio.

## Solution

### Definitions and assumptions

The volume ratio $R$ compares volumes that contain the same number of aluminium atoms. If $v_m$ is the metal volume per atom, the solid oxide volume per aluminium atom is

$$v_{ox}=R\,v_m .$$

This is the volume of the solid between the pores. If $R$ had been measured on the porous film as a whole, it would already contain the pore volume, and a further porosity correction would count the pores twice.

The given value can be compared with densities. One formula unit of Al$_2$O$_3$ has molar mass 101.961 g/mol and holds two aluminium atoms. With a rough density of 3.10 g/cm³ for anodic oxide,

$$R=\frac{101.961/(2\times3.10)}{26.982/2.70}=1.646 ,$$

which agrees with 1.65 within the accuracy of the oxide density.

The thickness $h$ is the mean recession of the metal, that is, the metal volume consumed per unit area of sheet. The film is assumed to stay attached and to cover the same area $A$ as the metal it replaces. Every change of volume then appears as a change of thickness. On a curved surface this holds when $h$ and $L$ are small compared with the radius of curvature.

Finally, $\eta$, $P$ and $L$ must describe the same film at the same moment. Part (e) shows why this matters.

### (a) The thickness ratio

The metal consumed has volume $Ah$, so the number of atoms oxidised is

$$N=\frac{Ah}{v_m}.$$

Of these, $\eta N$ remain in the film. Each accounts for a solid oxide volume $Rv_m$, and the total solid volume is

$$V_{solid}=\eta N\,R\,v_m=\eta\,\frac{Ah}{v_m}\,R\,v_m=\eta R\,Ah .$$

The atomic volume has cancelled. The same solid volume can be read from the film. Its total volume is $AL$, of which the fraction $P$ is empty of oxide, so

$$V_{solid}=(1-P)\,AL .$$

Equating the two expressions and dividing by $Ah(1-P)$ gives

$$\boxed{\frac{L}{h}=\frac{\eta R}{1-P}}$$

With the given numbers,

$$\frac{L}{h}=\frac{0.70\times1.65}{1-0.10}=\frac{1.155}{0.90}=1.283 .$$

The film is about 1.28 times as thick as the metal it replaced.

The three factors have separate meanings. Oxidation expands the solid by 1.65. Loss of aluminium to the acid reduces this to 1.155, which would be the thickness ratio if the retained oxide formed a pore-free layer. Spreading the same solid over a film that is one tenth empty raises the thickness again, to 1.283. Porosity therefore enters as a division. Multiplying by 0.90 would give 1.039, less than the pore-free value; it would mean that opening pores in a fixed amount of solid on a fixed area makes the film thinner, which is impossible.

Two limits confirm the form. For $\eta=1$ and $P=0$ the ratio becomes $R$, as it must for a compact film that loses nothing. For $\eta\to0$ at fixed $P<1$ it vanishes, because all the aluminium goes into solution.

The formula is a balance of matter, not a theory of growth. It does not predict $\eta$ or $P$, and a change of voltage, acid or temperature may change both. Nor does it say that pores and dissolved aluminium are equal in volume. If every pore were simply oxide removed from a compact film of thickness $Rh$, one would have $L=Rh$ and $\eta=1-P$. Here $\eta=0.70$ while $1-P=0.90$, so the missing aluminium is not accounted for by the pore volume alone: the film is also shorter than the compact film would be.

### (b) Position of the outer surface

Measure height from the original metal surface, positive outward. The metal now ends at $-h$, and the film extends a distance $L$ outward from there. Its outer surface is at

$$s=-h+L=h\left(\frac{\eta R}{1-P}-1\right).$$

For the given film $s=0.283\,h$, so the outer surface lies above the original one.

The surfaces are level when $s=0$, that is, when $\eta R=1-P$. The required retention is

$$\eta_0=\frac{1-P}{R}=\frac{0.90}{1.65}=0.545 .$$

With $R$ and $P$ fixed, a smaller retention leaves the film surface below the original metal surface, although each retained atom still occupies more volume than it did in the metal. A step measured at the edge of a masked region gives $L-h$, not $L$. The thickness $L$ can be read from a cross-section. It can also be found with a second step, measured after the oxide has been stripped without attack on the metal: that second step, taken to the mean level of the scalloped metal surface, is $h$, and adding it to the first gives $L$.

### (c) Absolute thicknesses

The charge per area is

$$Q=5.0\times10^{-3}\ \text{A/cm}^2\times3600\ \text{s}=18.0\ \text{C/cm}^2 .$$

Each aluminium atom gives up three electrons when it is oxidised, whether it then stays in the film or dissolves. The amount of metal oxidised per area is therefore $Q/(3F)$, with the Faraday constant $F=96485.3$ C/mol, and no factor $\eta$ appears. Multiplying by the molar mass $M$ and dividing by the metal density $\rho$ gives

$$h=\frac{QM}{3F\rho}
=\frac{18.0\times26.982}{3\times96485.3\times2.70}\ \text{cm}
=6.21\ \mu\text{m}.$$

The film thickness and the rise of the surface are

$$L=1.2833\times6.214\ \mu\text{m}=7.98\ \mu\text{m},\qquad
L-h=1.76\ \mu\text{m}.$$

If part of the charge evolves oxygen instead of oxidising metal, $Q$ in this formula must be reduced accordingly. For a share of 5 percent, with $\eta$ and $P$ unchanged, $h$ falls to 5.90 µm and $L$ to 7.58 µm. Their ratio remains 1.283, because both thicknesses scale with the same charge. An observer who computed $h$ from the full charge would, however, obtain $7.576/6.214=1.22$ and would infer too small a retention. The ratio is thus best found from two measured thicknesses.

### (d) The barrier layer

Take first a flat barrier. The film then consists of a porous part of thickness $L-b$ and a compact part of thickness $b$. Let $P$ now denote the porosity of the porous part. The solid volume per area is

$$(1-P)(L-b)+b=(1-P)L-(1-P)b+b=(1-P)L+Pb .$$

It must equal $\eta Rh$, if the retention $\eta$ applies to all the aluminium oxidised. Solving for $L$,

$$L=\frac{\eta R}{1-P}\,h-\frac{P\,b}{1-P}.$$

The barrier lowers the thickness, since oxide placed where a pore would have been is not available to build the walls higher. The reduction is a constant length,

$$\frac{P\,b}{1-P}=\frac{0.10\times45\ \text{nm}}{0.90}=5.0\ \text{nm}.$$

Once $b$ is steady, it drops out of the growth increment: $\Delta L/\Delta h=\eta R/(1-P)$.

In a more realistic geometry the pores end in hemispheres of radius $r$, and the metal interface consists of spherical caps of radius $r+b$ about the same centres. Let these centres lie at depth $z_c$ below the outer surface, and let $m$ be the mean depth of the caps below the centres. The mean film thickness is $L=z_c+m$. A hemisphere has volume $2\pi r^3/3$ and a mouth of area $\pi r^2$, hence a mean depth $2r/3$. The pore volume per area is then $P(z_c+2r/3)$, and the solid balance reads

$$L-P\left(L-m+\tfrac{2}{3}r\right)=\eta Rh .$$

Collecting the terms in $L$,

$$L=\frac{\eta Rh}{1-P}-\frac{P}{1-P}\left(m-\tfrac{2}{3}r\right).$$

The flat result is recovered with $b$ replaced by $m-2r/3$, the distance between the mean interface and the mean pore floor.

Numerical integration over a hexagonal array with 100 nm spacing gives a reduction of 4.1 nm. This corresponds to an effective barrier of $4.14\times0.90/0.10=37$ nm. It is smaller than 45 nm because the interface caps, which extend to the cell edges, rise on average further from their lowest point than the narrow pore floors do. Relative to $L$, the reduction is 0.05 percent.

The same integration served as a test of the simple ratio. The film thickness was found from the solid volume at consumed depths $h$ and $2h$, and the increment was compared with $\eta R/(1-P)$. For the film of this problem the increment is 1.2834, against 1.2833 from the formula. Over four pairs $(\eta,P)$, namely $(0.70,0.10)$, $(0.545,0.10)$, $(0.90,0.20)$ and $(0.60,0.30)$, the largest difference was $1.3\times10^{-4}$. The second pair is the level-surface case of part (b).

For thin films the correction matters more: at a thickness of 100 nm, the same 4.1 nm is about 4 percent. When $L$ is comparable with $b$, the pores are still forming, neither $\eta$ nor $P$ need be steady, and the simple ratio should not be used.

### (e) Thinning of the pore walls

Suppose that after its formation the film loses a solid volume $w$ per area from its pore walls, while its height stays the same. The retained solid falls from $\eta Rh$ to $\eta Rh-w$, and the pore volume per area rises from $PL$ to $PL+w$. The new retention and porosity are

$$\eta'=\eta-\frac{w}{Rh},\qquad P'=P+\frac{w}{L}.$$

Start from the new solid fraction and insert the original balance in the form $1-P=\eta Rh/L$:

$$1-P'=1-P-\frac{w}{L}=\frac{\eta Rh-w}{L}=\frac{\eta'Rh}{L}.$$

Rearranged, this is

$$\frac{\eta'R}{1-P'}=\frac{L}{h}=\frac{\eta R}{1-P}.$$

The aluminium lost from the walls and the pore space gained compensate each other in the ratio.

To find $w$ one needs the pore size. In a hexagonal array of spacing $D$ the area per pore is $\sqrt3D^2/2$, so for cylindrical pores of radius $r_0$

$$P=\frac{\pi r_0^2}{\sqrt3D^2/2}
\quad\Rightarrow\quad
r_0=D\sqrt{\frac{\sqrt3\,P}{2\pi}}=16.6\ \text{nm},$$

a pore diameter of 33.2 nm. Let 0.70 and 0.10 be the values at formation. At steady growth, the oxide near the outer surface has been exposed for the full 60 min and that at the pore base has just formed. The radius thus increases linearly from $r_0$ at the base to $r_0+K$ at the mouth, with $K=0.05\times60=3.0$ nm. Averaging the pore area over the height, with $u$ running from 0 to 1,

$$\int_0^1(r_0+Ku)^2\,du=r_0^2+r_0K+\frac{K^2}{3}.$$

The late porosity is therefore

$$P'=P\left(1+\frac{K}{r_0}+\frac{K^2}{3r_0^2}\right)=0.119 .$$

The retention follows from the lost volume, $w=(P'-P)L$:

$$\eta'=\eta-(P'-P)\frac{L}{Rh}
=0.70-0.0192\times\frac{1.2833}{1.65}=0.685 .$$

In a time-stepped calculation the dissolved oxide was added up from the wall areas, and the porosity was read separately from the final radii. It gave $\eta'=0.6851$, $P'=0.1192$ and again $L/h=1.2833$, which tests the compensation.

Combining the early retention with the late porosity gives instead

$$\frac{0.70\times1.65}{1-0.1192}=1.311 ,$$

too large by 2.2 percent relative to the correct ratio. In this model the pores are widest at the outer surface, so a porosity taken from an image of that surface would be 0.139, whereas the formula needs the average over the whole film, 0.119. In a real film the first pores may also differ in shape and size from those below, which is another reason to use the average.

The compensation assumes an unchanged height. Recession of the outer surface at the same rate would remove $K=3$ nm, or 0.04 percent of $L$. The assumption fails once widening pores meet. That happens when their radius reaches half the spacing, 50 nm, which at the stated rate takes $(50-16.6)/0.05\approx670$ min. The walls at the mouth are then breached, and the top of the film can collapse.

### (f) Uncertainties and neglected effects

**Input values.** Taking the logarithm of the ratio and differentiating at fixed $R$ gives

$$\frac{d(L/h)}{L/h}=\frac{d\eta}{\eta}+\frac{dP}{1-P}.$$

A change of 0.05 in $\eta$ is 7 percent of 0.70 and changes the ratio by the same percentage. With $P=0.10$ fixed, the ratio goes from 1.19 at $\eta=0.65$ to 1.38 at $\eta=0.75$. A change of 0.02 in $P$ matters less: with $\eta=0.70$ fixed, the ratio goes from 1.26 at $P=0.08$ to 1.31 at $P=0.12$. Of these two, retention is the one to determine more carefully. The ratio is also proportional to $R$, so a relative error in $R$ carries over in full. If $R$ is calculated from densities, an oxide density of 3.0 or 3.2 g/cm³ instead of 3.1 g/cm³ changes the ratio by about 3 percent. If both thicknesses and the mean porosity are measured, it follows from

$$\eta=\frac{1-P}{R}\,\frac{L}{h}.$$

**Acid anions in the oxide.** Anodic films take up anions from the electrolyte. Suppose that they make up a mass fraction $x$ of the solid, that their mass is simply added to that of the oxide, and that the density is unchanged. The solid volume per aluminium atom then grows by the factor $1/(1-x)$. For a rough $x=0.03$ this raises $L/h$ by 3.1 percent. Anions that replace oxide ions add less net mass, so at the same density the increase is smaller. If $R$ was determined on the actual film material, the effect is already contained in it.

**Elastic strain.** Let the solid carry an in-plane compressive stress of magnitude $\sigma$, equal in both directions, with no stress along the normal. For Young modulus $E$ and Poisson ratio $\nu$, each in-plane strain is $-(1-\nu)\sigma/E$ and the normal strain is $+2\nu\sigma/E$. With rough values $\sigma=100$ MPa, $E=120$ GPa and $\nu=0.25$, the normal strain is 0.042 percent. The numerical output lists this figure as the elastic effect on $L/h$, but it is only the normal strain and not the change of the ratio. It compares the thickness with that of a stress-free film of larger area. Here the area is fixed and $R$ refers to stress-free oxide, so the change in $L$ follows from the volume strain,

$$-\frac{2(1-\nu)\sigma}{E}+\frac{2\nu\sigma}{E}=-\frac{2(1-2\nu)\sigma}{E}=-0.083\ \text{percent}.$$

The film is thinner by that amount, which is negligible here.

**The real case.** The spacing, barrier thickness and current density are rough values for anodising in oxalic acid near 40 V, where ordered pore arrays with a porosity of about 10 percent can be grown. A film somewhat thicker than the metal consumed is reasonable for that regime. The assumption of pure alumina is the one whose failure moves the ratio most among the effects estimated here, by up to about 3 percent in the estimate above. The barrier layer and elastic strain each contribute less than 0.1 percent. An uncertainty of 0.05 in the retention outweighs them all, so for a real film the answer is best quoted as $L/h\approx1.3$, while 1.283 is the value for the stated inputs.

## Numbers as computed

```
volume ratio R                       1.65
retained Al fraction eta             0.70
porosity P                           0.10
eta*R (pore-free thickness ratio)    1.155
RATIO L/h                            1.2833
surface rise (L-h)/h                 0.2833
retention for a level surface        0.545
wrong: multiplying by (1-P)          1.039
Al density                           2.70 g/cm3
oxide density (rough)                3.10 g/cm3
molar mass Al                        26.982 g/mol
molar mass Al2O3                     101.961 g/mol
R from these densities               1.646
current density                      5.0 mA/cm2
time                                 3600 s
charge                               18.0 C/cm2
Faraday constant                     96485.3 C/mol
consumed Al h                        6.214 um
h from electron count and fcc cell   6.219 um
film thickness L                     7.975 um
surface rise L-h                     1.761 um
pore spacing (rough)                 100 nm
pore diameter implied by P           33.2 nm
barrier thickness (rough)            45 nm
dL/dh from pore geometry             1.2834
largest slope error, four cases      1.3e-04
barrier offset of L, geometry        -4.14 nm
barrier offset, flat estimate        -5.00 nm
barrier offset relative to L         -0.052 %
wall dissolution rate (rough)        0.05 nm/min
late retention                       0.6851
late porosity                        0.1192
L/h from late eta and late P         1.2833
wrong: early eta with late P         1.3112
error of that mixture                2.17 %
anion mass fraction (rough)          0.03
anion effect on L/h, upper size      3.1 %
film stress (rough)                  100 MPa
Young modulus (rough)                120 GPa
Poisson ratio (rough)                0.25
elastic effect on L/h, size          0.042 %
L/h for eta = 0.65                   1.192
L/h for eta = 0.75                   1.375
L/h for P = 0.08                     1.255
L/h for P = 0.12                     1.312
charge share to oxygen gas (chosen)  0.05
h with that share lost               5.904 um
L with that share lost               7.576 um
```
